**Cooperon dephasing by frozen magnetic moments**

For isotropic magnetic scattering at total rate $1/\tau_s$, the singlet Cooperon decays at the extra rate $2/\tau_s$ and each triplet at $2/(3\tau_s)$. Here $\tau$ is the elastic time, $\tau_\phi$ the phase-breaking time without moments, $D$ the diffusion constant and $N_0$ the density of states per spin. The program builds the rate matrix from explicit spin-5/2 matrices and asserts that its eigenvalues are 2/3 (three times) and 2, in units of $1/\tau_s$. It asserts that random spin walks along forward and reversed paths decay at these rates, and that all four channels decay at $1/\tau_s$ when the moments forget their direction. It also asserts the Green-function integrals, the ladder poles at finite momentum, the logarithmic conductivity formula and its quadratic start for weak magnetic scattering. For a model silicon sheet with $\tau_s=10.1$ ps and $\tau_\phi=20$ ps, the output shows an interference change of 5.7 µS in the sheet conductance. The last part of the output sizes neglected effects, among which Kondo renormalisation would move that change to 8.2 µS for antiferromagnetic coupling.

## Numerical verification

```python
# RESULT UNDER TEST
# Isotropic scattering from frozen, unpolarised magnetic moments, V = J S.sigma,
# with total golden-rule rate 1/tau_s, gives the Cooperon the extra decay rates
#     singlet: 2/tau_s        each triplet: 2/(3 tau_s).
# Symbols: tau = total elastic time, tau_phi = phase-breaking time without moments,
# D = diffusion constant, N0 = density of states per spin (all valleys),
# gamma = 1/tau_phi + extra rate, P = exchange operator of the two spins.
# Example: heavily doped conducting sheet in silicon, rough typical parameters.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import logm
from scipy.optimize import brentq

hbar, e, kB, m0 = const.hbar, const.e, const.k, const.m_e
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]],
                 dtype=complex)
one2 = np.eye(2)

# ---------- rate matrix from explicit quantum moments ----------
spin = 2.5
dim = int(2 * spin + 1)
mz = spin - np.arange(dim)
raising = np.diag(np.sqrt(spin * (spin + 1) - mz[1:] * (mz[1:] + 1)), 1)
moment = [(raising + raising.T) / 2, (raising - raising.T) / 2j, np.diag(mz)]
V_first = sum(np.kron(moment[i], np.kron(pauli[i], one2)) for i in range(3))
V_second = sum(np.kron(moment[i], np.kron(one2, pauli[i])) for i in range(3))


def moment_average(operator):
    return np.einsum('aiaj->ij', operator.reshape(dim, 4, dim, 4)) / dim


out_strength = moment_average(V_first @ V_first)
assert np.allclose(out_strength, spin * (spin + 1) * np.eye(4))
loss = (out_strength + moment_average(V_second @ V_second)) / 2
rate_matrix = (loss - moment_average(V_first @ V_second)) / (spin * (spin + 1))
eigenrates = np.linalg.eigvalsh(rate_matrix)          # in units of 1/tau_s
assert np.allclose(eigenrates, [2 / 3, 2 / 3, 2 / 3, 2])
singlet = np.array([0, 1, -1, 0]) / np.sqrt(2)
triplets = [np.array([1, 0, 0, 0]), np.array([0, 1, 1, 0]) / np.sqrt(2),
            np.array([0, 0, 0, 1])]
assert np.allclose(rate_matrix @ singlet, 2 * singlet)
for state in triplets:
    assert np.allclose(rate_matrix @ state, 2 / 3 * state)
exchange = np.eye(4)[[0, 2, 1, 3]]
sigma_dot_sigma = sum(np.kron(s, s) for s in pauli)
assert np.allclose(sigma_dot_sigma, 2 * exchange - np.eye(4))

# ---------- random spin walks: forward path and reversed path ----------
rng = np.random.default_rng(7)
walks, steps = 20000, 200
flip_weight = 1.0 / steps                  # sin^2(theta); total time = tau_s


def encounter():
    n = rng.normal(size=(walks, 3))
    n /= np.linalg.norm(n, axis=1)[:, None]
    n_sigma = np.tensordot(n, pauli, axes=(1, 0))
    return np.sqrt(1 - flip_weight) * one2 - 1j * np.sqrt(flip_weight) * n_sigma


def dagger(u):
    return np.conj(np.swapaxes(u, 1, 2))


forward = np.tile(one2.astype(complex), (walks, 1, 1))
reverse_dag = forward.copy()               # adjoint of the reversed-path product
forgetful_dag = forward.copy()             # same, but the moments have changed
for _ in range(steps):
    u = encounter()
    forward = u @ forward
    reverse_dag = dagger(u) @ reverse_dag
    forgetful_dag = dagger(encounter()) @ forgetful_dag


def channel(first, second, state):
    psi = state.reshape(2, 2)
    values = np.einsum('ij,wik,wjl,kl->w', psi, first, second, psi,
                       optimize=True).real
    return values.mean(), values.std() / np.sqrt(walks)


step_error = 0.003                         # finite encounter strength, order 1/steps
walk_singlet = channel(reverse_dag, forward, singlet)
walk_triplets = [channel(reverse_dag, forward, s) for s in triplets]
assert abs(walk_singlet[0] - np.exp(-2)) < 4.5 * walk_singlet[1] + step_error
for mean, err in walk_triplets:
    assert abs(mean - np.exp(-2 / 3)) < 4.5 * err + step_error
forget = [channel(forgetful_dag, forward, s) for s in [singlet] + triplets]
for mean, err in forget:
    assert abs(mean - np.exp(-1)) < 4.5 * err + step_error
half_trace = np.einsum('wij,wji->w', reverse_dag, forward).real / 2
trace_error = half_trace.std() / np.sqrt(walks)
trace_formula = (3 * np.exp(-2 / 3) - np.exp(-2)) / 2
assert abs(half_trace.mean() - trace_formula) < 4.5 * trace_error + step_error

# ---------- Green-function integrals (hbar = 1, energy from the Fermi level) ----------
t_el, shift = 1.3, 0.3


def pair_product(x):
    return 1 / ((-x + 0.5j / t_el) * (-x + shift - 0.5j / t_el))


bubble = (quad(lambda x: pair_product(x).real, -np.inf, np.inf)[0]
          + 1j * quad(lambda x: pair_product(x).imag, -np.inf, np.inf)[0])
assert abs(bubble - 2 * np.pi / (1 / t_el + 1j * shift)) < 1e-6
fourth = quad(lambda x: (x * x + 0.25 / t_el**2) ** -2, -np.inf, np.inf)[0]
assert abs(fourth / (4 * np.pi * t_el**3) - 1) < 1e-6

# ---------- silicon sheet: inputs (rough typical or chosen) ----------
density, mobility, valleys = 1e18, 1e-2, 6          # m^-2, m^2/Vs
m_light, m_heavy = 0.19, 0.98                       # in free-electron masses
temperature, tau_phi, tau_valley = 1.5, 20e-12, 0.1e-12
moment_density, J = 3e16, 0.003 * e * 1e-18         # m^-2, J m^2
m_side = np.sqrt(m_light * m_heavy)
m_dos = (2 * m_light + 4 * m_side) / 6
N0 = valleys * m_dos * m0 / (2 * np.pi * hbar**2)
E_F = density / (2 * N0)
k_F = np.sqrt(2 * m_dos * m0 * E_F) / hbar
v_F = hbar * k_F / (m_dos * m0)
tau = m_dos * m0 * mobility / e
D = v_F**2 * tau / 2
sigma = density * e * mobility
assert abs(2 * e**2 * N0 * D / sigma - 1) < 1e-9    # Einstein relation
R_sheet = 1 / sigma
tau_s = hbar / (2 * np.pi * N0 * moment_density * J**2 * spin * (spin + 1))
rate_S, rate_T = 2 / tau_s, 2 / (3 * tau_s)
gamma_S, gamma_T = 1 / tau_phi + rate_S, 1 / tau_phi + rate_T

# ---------- ladder pole at finite q, angle average by quadrature ----------
angles = 2 * np.pi * (np.arange(400) + 0.5) / 400
q = 1 / np.sqrt(D * tau_phi)
poles = []
for lam, extra in [(-3, rate_S), (1, rate_T)]:
    vertex = 1 / tau - 1 / tau_s + lam / (3 * tau_s)

    def ladder(g_tau):
        pair = 1 / (1 - g_tau + 1j * q * v_F * tau * np.cos(angles))
        return vertex * tau * pair.mean().real - 1

    pole = brentq(ladder, 0, 0.5, xtol=1e-14) / tau
    poles.append(pole)
    assert abs(pole / (D * q**2 + extra) - 1) < 0.01   # order (ql)^2, tau/tau_s

# ---------- conductivity: q integral of a matrix inverse against the logarithms ----------
G0 = e**2 / (2 * np.pi**2 * hbar)


def log_sum(gS, gT):
    return 0.5 * (3 * np.log(1 / (gT * tau)) - np.log(1 / (gS * tau)))


def q_integral(magnetic_rate):
    decay = tau * (np.eye(4) / tau_phi + rate_matrix * magnetic_rate)

    def integrand(y):                                  # D q^2 tau = exp(y)
        u = np.exp(y)
        return u * np.trace(exchange @ np.linalg.inv(u * np.eye(4) + decay)).real / 2
    return quad(integrand, -25, 0, limit=200)[0]


with_moments, without = q_integral(1 / tau_s), q_integral(0.0)
L_with = log_sum(gamma_S, gamma_T)
L_without = log_sum(1 / tau_phi, 1 / tau_phi)
assert abs(with_moments - L_with) < 0.01               # cutoff error, order gamma*tau
assert abs((without - with_moments) - (L_without - L_with)) < 0.005
x_small = 1e-3
small_change = np.trace(exchange @ logm(np.eye(4) + x_small * rate_matrix)).real / 2
assert abs(small_change / (2 / 3 * x_small**2) - 1) < 0.005
change = G0 * (L_without - L_with)
dR = 1 / (sigma + change) - R_sheet

# ---------- neglected effects, sized for these numbers ----------
tau_so = tau / (const.fine_structure * 14) ** 4        # rough atomic-number estimate
coupling = 2 * N0 * J
log_T = np.log(E_F / (kB * temperature))
kondo_factor = 1 / (1 - coupling * log_T) ** 2
kondo_T = E_F / kB * np.exp(-1 / coupling)
tau_moment = hbar / (np.pi * coupling**2 * kB * temperature)
moment_coupling = N0 * J**2 * moment_density * spin * (spin + 1)
g_v = 1 / tau_valley + 1 / tau_phi
valley_change = G0 * 5 / 2 * (3 * np.log(1 + rate_T / g_v) - np.log(1 + rate_S / g_v))
inverse_mass = ((2 + 4 * m_side * (1 / m_light + 1 / m_heavy) / 2)
                / (2 * m_light + 4 * m_side))
tau_cond = mobility * m0 / (e * inverse_mass)
kS, kT = [1 / tau_phi + kondo_factor * r for r in (rate_S, rate_T)]
kondo_change = G0 * (L_without - log_sum(kS, kT))
interaction = G0 * np.log(hbar / (kB * temperature * tau))

ps, nm = 1e12, 1e9
print("Extra rates from diagonalization (1/tau_s):", np.round(eigenrates, 6))
print(f"Walk at t=tau_s, singlet: {walk_singlet[0]:.4f} +- {walk_singlet[1]:.4f}"
      f"; formula {np.exp(-2):.4f}")
print("Walk at t=tau_s, triplets:", " ".join(f"{a:.4f}+-{b:.4f}" for a, b in walk_triplets),
      f"; formula {np.exp(-2/3):.4f}")
print("Forgetful moments, singlet then triplets:", " ".join(f"{a:.4f}" for a, b in forget),
      f"; formula {np.exp(-1):.4f}")
print(f"Interference half-trace: {half_trace.mean():.4f} +- {trace_error:.4f}"
      f"; formula {trace_formula:.4f}")
print(f"Input electron density: {density*1e-4:.1e} cm^-2")
print(f"Input mobility: {mobility*1e4:.0f} cm2/Vs")
print(f"Input valleys: {valleys}; masses {m_light}, {m_heavy} m0")
print(f"Input temperature: {temperature} K")
print(f"Input tau_phi: {tau_phi*ps:.1f} ps")
print(f"Input moment density: {moment_density*1e-4:.1e} cm^-2; spin {spin}")
print(f"Input exchange constant J: {J/e*1e18:.4f} eV nm^2")
print(f"Density-of-states mass: {m_dos:.3f} m0")
print(f"N0 per spin: {N0*e*1e-18:.3f} /(eV nm^2)")
print(f"Fermi energy: {E_F/e:.4f} eV")
print(f"Fermi velocity: {v_F:.3e} m/s")
print(f"Elastic time tau: {tau*ps:.4f} ps")
print(f"Mean free path: {v_F*tau*nm:.2f} nm; k_F l = {k_F*v_F*tau:.2f}")
print(f"Diffusion constant: {D*1e4:.2f} cm2/s")
print(f"Sheet resistance: {R_sheet:.1f} ohm")
print(f"tau_s: {tau_s*ps:.3f} ps; tau_phi/tau_s = {tau_phi/tau_s:.3f}")
print(f"Extra singlet rate: {rate_S/ps:.4f} /ps")
print(f"Extra triplet rate: {rate_T/ps:.4f} /ps")
print(f"Total singlet rate: {gamma_S/ps:.4f} /ps; triplet {gamma_T/ps:.4f} /ps")
print(f"Length without moments: {np.sqrt(D*tau_phi)*nm:.1f} nm")
print(f"Singlet length: {np.sqrt(D/gamma_S)*nm:.1f} nm; triplet {np.sqrt(D/gamma_T)*nm:.1f} nm")
print(f"Ladder poles at q=1/L_phi, singlet: {poles[0]/ps:.4f} /ps; triplet {poles[1]/ps:.4f} /ps")
print(f"Conductance unit e^2/(2 pi^2 hbar): {G0*1e6:.3f} uS")
print(f"Correction without moments: {-G0*L_without*1e6:.2f} uS")
print(f"Correction with moments: {-G0*L_with*1e6:.2f} uS")
print(f"Change due to moments: {change*1e6:.3f} uS")
print(f"Change by q integral: {G0*(without-with_moments)*1e6:.3f} uS")
print(f"Sheet-resistance change by interference: {dR:.3f} ohm")
print(f"Small-x test, x={x_small}: change/x^2 = {small_change/x_small**2:.4f} (units of G0)")
print("NEGLECTED EFFECTS")
print(f"Drude resistance added by exchange scattering alone: {R_sheet*tau/tau_s:.3f} ohm")
print(f"Spin-orbit time, rough: {tau_so*ps:.0f} ps")
print(f"Spin-orbit triplet rate 4/(3 tau_so) / total triplet rate: {4/(3*tau_so)/gamma_T:.3f}")
print(f"Kondo coupling 2 N0 J: {coupling:.4f}; Kondo temperature {kondo_T:.1e} K")
print(f"Kondo factor on 1/tau_s (antiferromagnetic J): {kondo_factor:.3f}")
print(f"Change due to moments with that factor: {kondo_change*1e6:.3f} uS")
print(f"Moment relaxation time: {tau_moment*ps:.0f} ps")
print(f"Moment-moment coupling, rough: {moment_coupling/kB:.3f} K")
print(f"Time hbar/coupling: {hbar/moment_coupling*ps:.1f} ps")
print(f"Valley-mixing time, rough input: {tau_valley*ps:.2f} ps")
print(f"Change from five gapped valley channels: {valley_change*1e6:.5f} uS")
print(f"Mass anisotropy in side valleys: {m_heavy/m_light:.2f}")
print(f"Elastic time with conductivity mass: {tau_cond*ps:.4f} ps")
print(f"1/(k_F l): {1/(k_F*v_F*tau):.3f}; kT/E_F: {kB*temperature/E_F:.2e}")
print(f"Interaction correction, order of magnitude: {interaction*1e6:.1f} uS")
print("success")
```

It prints:

```
Extra rates from diagonalization (1/tau_s): [0.666667 0.666667 0.666667 2.      ]
Walk at t=tau_s, singlet: 0.1368 +- 0.0034; formula 0.1353
Walk at t=tau_s, triplets: 0.5132+-0.0020 0.5164+-0.0028 0.5132+-0.0020 ; formula 0.5134
Forgetful moments, singlet then triplets: 0.3686 0.3717 0.3657 0.3717 ; formula 0.3679
Interference half-trace: 0.7029 +- 0.0019; formula 0.7025
Input electron density: 1.0e+14 cm^-2
Input mobility: 100 cm2/Vs
Input valleys: 6; masses 0.19, 0.98 m0
Input temperature: 1.5 K
Input tau_phi: 20.0 ps
Input moment density: 3.0e+12 cm^-2; spin 2.5
Input exchange constant J: 0.0030 eV nm^2
Density-of-states mass: 0.351 m0
N0 per spin: 4.399 /(eV nm^2)
Fermi energy: 0.1137 eV
Fermi velocity: 3.375e+05 m/s
Elastic time tau: 0.0200 ps
Mean free path: 6.74 nm; k_F l = 6.89
Diffusion constant: 11.37 cm2/s
Sheet resistance: 624.2 ohm
tau_s: 10.080 ps; tau_phi/tau_s = 1.984
Extra singlet rate: 0.1984 /ps
Extra triplet rate: 0.0661 /ps
Total singlet rate: 0.2484 /ps; triplet 0.1161 /ps
Length without moments: 150.8 nm
Singlet length: 67.6 nm; triplet 98.9 nm
Ladder poles at q=1/L_phi, singlet: 0.2486 /ps; triplet 0.1162 /ps
Conductance unit e^2/(2 pi^2 hbar): 12.331 uS
Correction without moments: -85.21 uS
Correction with moments: -79.51 uS
Change due to moments: 5.704 uS
Change by q integral: 5.704 uS
Sheet-resistance change by interference: -2.214 ohm
Small-x test, x=0.001: change/x^2 = 0.6655 (units of G0)
NEGLECTED EFFECTS
Drude resistance added by exchange scattering alone: 1.236 ohm
Spin-orbit time, rough: 183 ps
Spin-orbit triplet rate 4/(3 tau_so) / total triplet rate: 0.063
Kondo coupling 2 N0 J: 0.0264; Kondo temperature 4.6e-14 K
Kondo factor on 1/tau_s (antiferromagnetic J): 1.483
Change due to moments with that factor: 8.189 uS
Moment relaxation time: 2327 ps
Moment-moment coupling, rough: 0.121 K
Time hbar/coupling: 63.3 ps
Valley-mixing time, rough input: 0.10 ps
Change from five gapped valley channels: 0.00394 uS
Mass anisotropy in side valleys: 5.16
Elastic time with conductivity mass: 0.0161 ps
1/(k_F l): 0.145; kT/E_F: 1.14e-03
Interaction correction, order of magnitude: 68.3 uS
success
```
